# Two-Photon Absorption and the Kerr Index in a Two-Band Semiconductor Model: a numerical check

```python
# Two-band model: per k, H = E|c><c| + a(t)[v|c><c| + p sigma_x], a = eA.
# x1 = probe, x2 = pump photon energy / Eg, y = E/Eg, Ep = Kane energy, n = index.
# Under test: beta = K sqrt(Ep) F/(n^2 Eg^3), F(x,x) = (2x-1)^1.5/(2x)^5,
# K = 32 e^4/(5 pi sqrt(m0) eps0^2 c^2); nondegenerate F (2PA, Raman, Stark terms);
# n2 = hbar c K sqrt(Ep) G/(2 n^2 Eg^4), G = Kramers-Kronig transform of F over x1
# at fixed x2 minus its 1/x2^2 pole; closed form of G, its peak and its zero.
# Sv, Sp: a1^2 a2^2 term of the ground quasienergy is (p^2 v^2 Sv + p^4 Sp)/16.
import numpy as np, mpmath as mp
from itertools import permutations
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import e, hbar, m_e, c, epsilon_0, pi
mp.mp.dps = 50

def close(a, b, tol):
    assert abs(a - b) <= tol*abs(b), (a, b)

def orderings(w1, w2, E):
    ph = [w1, -w1, w2, -w2]
    Sv = Sp = 0
    for i, j, k, l in permutations(range(4)):
        s1, s2, s3 = ph[i], ph[i] + ph[j], -ph[l]
        Sv = Sv + 1/((s1-E)*(s2-E)*(s3-E))
        if i//2 != j//2:
            Sp = Sp + 1/((s1-E)*s2*(s3-E))
    sh = [1/(w-E) - 1/(w+E) for w in (w1, w2)]
    nm = [1/(w-E)**2 + 1/(w+E)**2 for w in (w1, w2)]
    return Sv, Sp - sh[0]*nm[1] - sh[1]*nm[0]

# ---- Floquet diagonalisation (nonperturbative) ----
def floquet(E, v, p, w1, a1, w2, a2, N=4):
    m = np.arange(-N, N+1); I = np.eye(2*N+1); T = np.eye(2*N+1, k=1); T = T + T.T
    V = np.array([[-v/2, p], [p, v/2]]); k3 = lambda A, B, C: np.kron(A, np.kron(B, C))
    H = (k3(I, I, np.diag([0., E])) + k3(np.diag(m*w1), I, np.eye(2))
         + k3(I, np.diag(m*w2), np.eye(2)) + a1/2*k3(T, I, V) + a2/2*k3(I, T, V))
    ev, U = np.linalg.eigh(H)
    return ev, ev[np.argmax(abs(U[2*(N*(2*N+1) + N)]))]

for E, w1, w2 in [(1.7, 0.31, 0.437), (1.25, 1.45, 0.37)]:
    for v, p in [(0.9, 0.7), (0.0, 0.7)]:
        q = lambda a, b: floquet(E, v, p, w1, a, w2, b)[1]
        mix = lambda a: (q(a, a) - q(a, 0) - q(0, a))/a**4
        Sv, Sp = orderings(w1, w2, E)
        close((4*mix(0.01) - mix(0.02))/3, (p*p*v*v*Sv + p**4*Sp)/16, 2e-3)
v, p, w = 0.9, 0.7, 0.41
q = lambda a: floquet(1.7, v, p, w, a, 0.937, 0.0)[1]
quart = lambda a: (q(2*a) - 4*q(a))/(12*a**4)
Sv, Sp = orderings(w, w + 1e-6, 1.7)
ratio_self = (4*quart(0.01) - quart(0.02))/3/((p*p*v*v*Sv + p**4*Sp)/16)
close(ratio_self, 0.25, 2e-3)
w, a = 0.6, 0.01
def split(E):
    ev = floquet(E, v, p, w, a, 0.937, 0.0, N=3)[0]
    s = ev[np.argsort(abs(ev))[:2]]
    return abs(s[0] - s[1])
r = minimize_scalar(split, bounds=(2*w-1e-3, 2*w+1e-3), method='bounded', options={'xatol': 1e-10})
close(r.fun/2, a*a/4*p*v/w, 3e-3)

# ---- absorption functions ----
def F_side(x1, x2):   # x2 > 0: two-photon absorption, x2 < 0: Raman
    s = x1 + x2 - 1
    return s**1.5*(1/x1 + 1/x2)**2/(128*x1*x2**2) if s > 0 else 0.0
F_lin = lambda x1, x2: -max(x1-1, 0)**1.5/(64*x1*x2**4)
F_quad = lambda x1, x2: (-2*(3*x1-2)/(1024*x1*x2**2*np.sqrt(x1-1)*(x1*x1-x2*x2)) if x1 > 1 else 0.0)
F_deg = lambda x: max(2*x-1, 0)**1.5/(2*x)**5
K = 32*e**4/(5*pi*np.sqrt(m_e)*epsilon_0**2*c**2)
beta = lambda F, Eg, Ep, n: K*np.sqrt(Ep*e)*F/(n*n*(Eg*e)**3)
n2 = lambda G, Eg, Ep, n: hbar*c*K*np.sqrt(Ep*e)*G/(2*n*n*(Eg*e)**4)

# ---- golden rule in SI on a k grid with a Gaussian delta function ----
def beta_grid(x, Eg, Ep, n, kane):
    Eg, Ep = Eg*e, Ep*e
    P = np.sqrt(Ep/(2*m_e)); mr = m_e*Eg/(2*Ep); hw = x*Eg
    k = np.linspace(0, 3*np.sqrt(2*mr*(2*hw-Eg))/hbar, 40001)
    if kane:
        H = np.zeros((k.size, 2, 2)); H[:, 0, 0] = -.5; H[:, 1, 1] = .5
        H[:, 0, 1] = H[:, 1, 0] = hbar*k*P/Eg
        ev, U = np.linalg.eigh(H)
        W = P*np.einsum('kia,ij,kjb->kab', U, np.array([[0., 1], [1, 0]]), U)
        En, vv, pp = (ev[:, 1]-ev[:, 0])*Eg, W[:, 1, 1]-W[:, 0, 0], W[:, 0, 1]
    else:
        En, vv, pp = Eg + (hbar*k)**2/(2*mr), hbar*k/mr, P
    mu, wm = np.polynomial.legendre.leggauss(6)
    E0 = 1e7; amp = e*E0*hbar/hw; inten = n*epsilon_0*c*E0**2/2; sg = 2e-3*Eg
    delta = np.exp(-(En-2*hw)**2/(2*sg*sg))/(sg*np.sqrt(2*pi))
    f = k*k*(amp*amp/4*pp*vv/hw)**2*delta
    radial = np.sum(f[1:] + f[:-1])/2*(k[1]-k[0])
    rate = 2/(2*pi)**3*2*pi*np.sum(wm*mu**4)*radial*2*pi/hbar
    return 2*hw*rate/inten**2
nonpar = lambda x: ((2*x+1)/2)**1.5/(2*x)**3
for x, Eg_, Ep_, n_ in [(.55, 1.5, 20, 3), (.6, .5, 20, 3), (.72, 3., 15, 2), (.9, 1.5, 25, 3)]:
    close(beta_grid(x, Eg_, Ep_, n_, False), beta(F_deg(x), Eg_, Ep_, n_), 1e-3)
    close(beta_grid(x, Eg_, Ep_, n_, True), beta(F_deg(x), Eg_, Ep_, n_)*nonpar(x), 1e-3)
xF = minimize_scalar(lambda x: -F_deg(x), bounds=(.5, 1), method='bounded', options={'xatol': 1e-9}).x
close(xF, 5/7, 1e-5)

# ---- direct response: y integral on a contour rotated into the lower half plane ----
u, wu = np.polynomial.legendre.leggauss(600); u = (u+1)/2; wu = wu/2
t = u/(1-u); rot = np.exp(-1j*pi/4); y = 1 + rot*t*t
wy = wu/(1-u)**2*2*rot*t*np.sqrt(rot)*t
def C(x1, x2):
    Sv, Sp = orderings(x1, x2, y)
    return np.sum(wy*(8*(y-1)*Sv + Sp))
C00 = C(1e-5, 2e-5)
pole = lambda x1: -(C(x1, 0.) - C00).real/(1024*pi*x1*x1)
def G_direct(x1, x2):
    return -(C(x1, x2) - C(0., x2) - C(x1, 0.) + C00)/(1024*pi*x1*x1*x2*x2)
for x1, x2 in [(.8, .4), (1.2, .4), (1.6, .4), (2.1, .7)]:
    Ft = F_side(x1, x2) + F_side(x1, -x2) + F_lin(x1, x2) + F_quad(x1, x2)
    close(-C(x1, x2).imag/(1024*pi*x1*x2*x2), Ft, 1e-7)

# ---- numerical Kramers-Kronig transform ----
def kk(f, edge, x1):
    o = dict(epsabs=0, epsrel=1e-11, limit=400)
    if x1 > edge:
        I = quad(lambda x: f(x)/(x+x1), edge, 3, weight='cauchy', wvar=x1,
                 epsabs=1e-13, epsrel=1e-10, limit=400)[0]
        I += quad(lambda x: f(x)/(x*x-x1*x1), 3, np.inf, **o)[0]
    else:
        g = lambda s: 2*s*f(edge+s*s)/((edge+s*s)**2-x1*x1)
        I = quad(g, 0, 2, **o)[0] + quad(g, 2, np.inf, **o)[0]
    return 2/pi*I
def kk_quad(x1, x2, num):   # x = 1 + s^2 removes the inverse-root edge
    g = lambda s: num(1+s*s)/((1+s*s)*((1+s*s)**2-x2*x2)*((1+s*s)**2-x1*x1))
    return -2/pi*4/(1024*x2*x2)*quad(g, 0, np.inf, epsabs=0, epsrel=1e-11, limit=400)[0]
def kk_parts(x1, x2):
    return (kk(lambda x: F_side(x, x2), 1-x2, x1), kk(lambda x: F_side(x, -x2), 1+x2, x1),
            kk(lambda x: F_lin(x, x2), 1., x1), kk_quad(x1, x2, lambda x: 3*x-2))

# ---- closed forms ----
r32 = lambda s: (1-s)**mp.mpf(1.5) if s <= 1 else 1j*(s-1)**mp.mpf(1.5)
phi = lambda s: s*s*(r32(s) + r32(-s))
def phi2(s):
    a_, b_ = mp.sqrt(1-s), mp.sqrt(1+s)
    return 2*(a_**3+b_**3) + 6*s*(b_-a_) + 3*s*s*(1/a_+1/b_)/4
def Gv(x1, x2):
    x1, x2 = mp.mpf(x1), mp.mpf(x2)
    return complex((phi(x1+x2) + phi(x1-x2) - 2*phi(x1) - 2*phi(x2) - x1**2*(phi2(x2)-4)
                    - x2**2*(phi2(x1)-4) + 9*x1**2*x2**2)/(128*x1**4*x2**4))
psi = lambda z: (3*z-2)/mp.sqrt(1-z)
wq = lambda x: ((psi(x)+psi(-x))/2 + 2 - 3*x*x/4)/x**4
def GQ(x1, x2):
    x1, x2 = mp.mpf(x1), mp.mpf(x2)
    if x1 == x2:
        x2 = x1 + mp.mpf('1e-15')
    return float(-(wq(x1)-wq(x2))/(256*(x1*x1-x2*x2)))
G = lambda x1, x2: Gv(x1, x2).real + GQ(x1, x2)

for x1, x2 in [(.1, .15), (.2, .5), (.5, .2), (.8, .4), (.4, .8), (.6, .6), (.8, .8)]:
    xb = x2 + (1e-6 if x1 == x2 else 0)
    raw = sum(kk_parts(x1, x2))
    close(raw, -(C(x1, xb)-C(0., xb)).real/(1024*pi*x1*x1*xb*xb), 1e-4)
    close(raw - pole(x1)/x2**2, G(x1, x2), 1e-4)
    close(G_direct(x1, xb).real, G(x1, x2), 1e-4)
    assert abs(G_direct(x1, xb).imag - F_side(x1, x2)/x1) < 1e-5
close(0.05**2*sum(kk_parts(.3, .05)), pole(.3), 1e-2)   # inverse fourth powers cancel
close(G(1e-3, 1e-3), 245/16384 - 147/131072, 1e-4)

# ---- static vector potential in the one-dimensional Kane model (Eg = 1, P = 1/2) ----
th, wt = np.polynomial.legendre.leggauss(400); kk1 = np.tan(th*pi/2); wk = wt*pi/2*(1+kk1**2)
Ek = np.sqrt(1+kk1**2); Sv, Sp = orderings(0.6, 0., Ek)
gv, gp = np.sum(wk*(0.5/Ek)**2*(kk1/Ek)**2*Sv), np.sum(wk*(0.5/Ek)**4*Sp)
assert abs(gv) > 1e-2 and abs(gv+gp) < 1e-9*abs(gv)

# ---- peak, zero ----
xs = np.linspace(.02, .98, 97); Gs = np.array([G(x, x) for x in xs])
assert Gs[0] > 0 and np.sum(np.diff(np.sign(Gs)) != 0) == 1
assert all(GQ(x, x) < 0 for x in xs)
x0 = brentq(lambda x: G(x, x), .55, .9)
x0v = brentq(lambda x: Gv(x, x).real, .55, .9)
x0kk = brentq(lambda x: sum(kk_parts(x, x)) - pole(x)/x**2, .6, .8)
close(x0kk, x0, 1e-5)
shift_only = lambda x: -2/pi*4/1024*quad(lambda s: 1/((1+s*s)**2*((1+s*s)**2-x*x)**2), 0, np.inf)[0]
x0s = brentq(lambda x: Gv(x, x).real + shift_only(x), .55, .9)
xp = minimize_scalar(lambda x: -G(x, x), bounds=(.45, .6), method='bounded', options={'xatol': 1e-8}).x
assert .5 < xp < x0 < x0v
naive = lambda x: kk(F_deg, .5, x)
assert abs(naive(.3)/G(.3, .3) - 1) > 0.1

# ---- worked example ----
Eg, Ep, n = 1.5, 20.0, 3.0
mr = m_e*Eg/(2*Ep); P = np.sqrt(Ep*e/(2*m_e))
def n2_from_chi(x1, x2):   # quasienergy -> susceptibility -> index, SI
    coef = P**4/16/5*(2*mr/hbar**2)**1.5/(2*pi**2)*(Eg*e)**-1.5*(-1024*pi*x1*x1*x2*x2)*G_direct(x1, x2)
    dchi_per_I = -4*coef*e**4*2/(n*epsilon_0*c)/(epsilon_0*(x1*x2)**2*(Eg*e/hbar)**4)
    return dchi_per_I.real/(2*n)/2
close(n2_from_chi(.8, .4), n2(G(.8, .4), Eg, Ep, n), 1e-4)
print(f"inputs: Eg = {Eg} eV, Ep = {Ep} eV, n = {n}")
print(f"m_r/m0 = {mr/m_e:.4f}, P = {P:.4e} m/s")
print(f"K = {K/e**2.5*1e11:.1f} cm/GW eV^(5/2)")
print(f"beta/F = {beta(1, Eg, Ep, n)*1e11:.2f} cm/GW")
print(f"n2/G = {n2(1, Eg, Ep, n):.4e} m^2/W")
print(f"self/cross quartic coefficient (Floquet) = {ratio_self:.4f}")
print(f"F maximum: x = {xF:.5f}, F = {F_deg(xF):.5f}, beta = {beta(F_deg(xF), Eg, Ep, n)*1e11:.2f} cm/GW")
print(f"1D Kane static-A response, x1 = 0.6: Sv part {gv:.6f}, Sp part {gp:.6f}")
print(f"parabolic model pole coefficient g(0.3) = {pole(.3):.6f}")
print(f"static limit: Gv = {Gv(1e-3, 1e-3).real:.6f}, GQ = {GQ(1e-3, 1e-3):.6f}, G = {G(1e-3, 1e-3):.6f}")
print(f"G(0.5,0.5) = {G(.5, .5):.5f}")
print(f"peak of G(x,x): x = {xp:.4f}, G = {G(xp, xp):.5f}, n2 = {n2(G(xp, xp), Eg, Ep, n):.3e} m^2/W")
print(f"zero of G(x,x): x = {x0:.4f}, photon energy {x0*Eg:.4f} eV")
print(f"zero with Gv only: x = {x0v:.4f}; with only the rigid-edge-shift part of the Stark term: x = {x0s:.4f}")
for x in (.3, .6, .8):
    lam = 2*pi*hbar*c/(x*Eg*e); b = beta(F_deg(x), Eg, Ep, n); k2 = n2(G(x, x), Eg, Ep, n)
    pa = kk_parts(x, x)
    print(f"x = {x}: photon {x*Eg:.3f} eV, wavelength {lam*1e9:.1f} nm")
    print(f"  F = {F_deg(x):.5f}, beta = {b*1e11:.3f} cm/GW")
    print(f"  KK parts: 2PA {pa[0]:.5f}, Raman {pa[1]:.5f}, lin {pa[2]:.5f}, quad {pa[3]:.5f}")
    print(f"  pole term g/x^2 = {pole(x)/x**2:.5f}")
    print(f"  Gv = {Gv(x, x).real:.5f}, GQ = {GQ(x, x):.5f}, G = {G(x, x):.5f}")
    print(f"  n2 = {k2:.3e} m^2/W = {k2*1e13:.3e} cm^2/GW, 2 beta lambda/|n2| = {2*b*lam/abs(k2):.2f}")
    print(f"  transform of degenerate two-photon term alone (wrong) = {naive(x):.5f}")
    if x > .5:
        print(f"  nonparabolic Kane factor on beta = {nonpar(x):.4f}")
print(f"x1 = 0.8, x2 = 0.4: F(x1;x2) = {F_side(.8, .4):.5f}, F(x2;x1) = {F_side(.4, .8):.5f}")
print(f"  alpha2(x1;x2) = {beta(F_side(.8, .4), Eg, Ep, n)*1e11:.3f} cm/GW")
print(f"  G = {G(.8, .4):.5f}, n2 = {n2(G(.8, .4), Eg, Ep, n):.3e} m^2/W")
print("no test failed")
```

It prints:

```
inputs: Eg = 1.5 eV, Ep = 20.0 eV, n = 3.0
m_r/m0 = 0.0375, P = 1.3262e+06 m/s
K = 1942.7 cm/GW eV^(5/2)
beta/F = 286.03 cm/GW
n2/G = 1.8814e-16 m^2/W
self/cross quartic coefficient (Floquet) = 0.2500
F maximum: x = 0.71429, F = 0.04715, beta = 13.49 cm/GW
1D Kane static-A response, x1 = 0.6: Sv part -3.050527, Sp part 3.050527
parabolic model pole coefficient g(0.3) = 0.009927
static limit: Gv = 0.014954, GQ = -0.001122, G = 0.013832
G(0.5,0.5) = 0.04621
peak of G(x,x): x = 0.5334, G = 0.05988, n2 = 1.127e-17 m^2/W
zero of G(x,x): x = 0.6871, photon energy 1.0306 eV
zero with Gv only: x = 0.6959; with only the rigid-edge-shift part of the Stark term: x = 0.6880
x = 0.3: photon 0.450 eV, wavelength 2755.2 nm
  F = 0.00000, beta = 0.000 cm/GW
  KK parts: 2PA 1.01371, Raman 0.58944, lin -1.45512, quad -0.01947
  pole term g/x^2 = 0.11030
  Gv = 0.01956, GQ = -0.00131, G = 0.01825
  n2 = 3.433e-18 m^2/W = 3.433e-05 cm^2/GW, 2 beta lambda/|n2| = 0.00
  transform of degenerate two-photon term alone (wrong) = 0.03279
x = 0.6: photon 0.900 eV, wavelength 1377.6 nm
  F = 0.03595, beta = 10.281 cm/GW
  KK parts: 2PA 0.14032, Raman 0.03181, lin -0.09271, quad -0.00816
  pole term g/x^2 = 0.03282
  Gv = 0.04076, GQ = -0.00232, G = 0.03844
  n2 = 7.232e-18 m^2/W = 7.232e-05 cm^2/GW, 2 beta lambda/|n2| = 39.17
  transform of degenerate two-photon term alone (wrong) = 0.05755
  nonparabolic Kane factor on beta = 0.6676
x = 0.8: photon 1.200 eV, wavelength 1033.2 nm
  F = 0.04432, beta = 12.678 cm/GW
  KK parts: 2PA 0.02132, Raman 0.00930, lin -0.03006, quad -0.01068
  pole term g/x^2 = 0.02412
  Gv = -0.02844, GQ = -0.00580, G = -0.03424
  n2 = -6.441e-18 m^2/W = -6.441e-05 cm^2/GW, 2 beta lambda/|n2| = 40.67
  transform of degenerate two-photon term alone (wrong) = -0.00415
  nonparabolic Kane factor on beta = 0.3619
x1 = 0.8, x2 = 0.4: F(x1;x2) = 0.07677, F(x2;x1) = 0.03838
  alpha2(x1;x2) = 21.958 cm/GW
  G = 0.03530, n2 = 6.641e-18 m^2/W
no test failed
```
